# Why restricted MP2 fails for stretched H₂ in a minimal basis

**Q.** I ran restricted Hartree–Fock plus MP2 on H₂ while stretching the bond. The curve did not level off at two hydrogen atoms; it kept falling along what looked like a straight line. Is the program faulty?

**A.** No. The method does this, and in the smallest basis it can be worked out by hand. I use hartree atomic units, nuclei A and B at distance \(R\), and one real, normalized, spherical 1s function on each, \(a\) and \(b\), with overlap \(S=\int ab\,d^3r\). Two-electron integrals are written

\[ (pq|rs)=\iint \frac{p(1)q(1)\,r(2)s(2)}{r_{12}}\,d^3r_1\,d^3r_2 , \]

the repulsion of the distribution \(pq\) with the distribution \(rs\). The one-electron operator \(h\) is the kinetic energy plus the attraction to both nuclei.

Inversion exchanges \(a\) and \(b\), so the orbitals of definite parity are fixed without any iteration. Since \(\int(a\pm b)^2=2(1\pm S)\),

\[ g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}} . \]

The restricted reference is \(|g\bar g|\), the bar marking spin down. The Hamiltonian conserves the spin projection, so only the four determinants \(|p\bar q|\) with \(p,q\in\{g,u\}\) matter. Opposite spin functions are orthogonal, which removes the exchange terms and leaves

\[ \langle p\bar q|H|r\bar s\rangle=h_{pr}\delta_{qs}+\delta_{pr}h_{qs}+(pr|qs). \]

The coupling of \(|g\bar g|\) to \(|g\bar u|\) is \(h_{gu}+(gg|gu)\). Both integrands are odd under inversion, so it vanishes, and likewise for \(|u\bar g|\). The coupling to \(|u\bar u|\) is \(K=(gu|gu)\).

Møller–Plesset theory takes as \(H_0\) the sum of the Fock operators, whose eigenvalue on \(|p\bar q|\) is \(\varepsilon_p+\varepsilon_q\). The second-order sum has one term:

\[ E_2=\frac{K^2}{2\varepsilon_g-2\varepsilon_u}=-\frac{K^2}{D},\qquad D=2(\varepsilon_u-\varepsilon_g), \]

and the first-order coefficient of \(|u\bar u|\) is \(t=-K/D\), so \(E_2=tK\). A divergence needs \(D\to0\) with \(K\) finite.

**Q.** \(K\) couples two states of a molecule that is falling apart. Why does it not fade away?

**A.** Write it in atomic integrals: \(U=(aa|aa)=(bb|bb)\), \(V=(aa|bb)\), \(X=(ab|ab)\), \(Y=(aa|ab)=(bb|ab)\). The orbital products are

\[ gu=\frac{a^2-b^2}{2\sqrt{1-S^2}},\quad gg=\frac{a^2+b^2+2ab}{2(1+S)},\quad uu=\frac{a^2+b^2-2ab}{2(1-S)} . \]

The cross terms cancel in \(gu\). The self-repulsion of \(a^2-b^2\) is \(U+U-V-V\), so at every \(R\)

\[ K=\frac{2U-2V}{4(1-S^2)}=\frac{U-V}{2(1-S^2)} . \]

As \(R\) grows, \(S\), \(X\), \(Y\) and \(h_{ab}\) die, because each contains the product \(ab\). For the contracted Gaussians of STO-3G the decay is Gaussian in \(R\), times powers of \(R\). The integral \(V\) contains no such product. It is the repulsion of two spherical unit charges, and by the shell theorem it equals \(1/R\) up to the part of each cloud that reaches into the other, which dies with the tails of the densities. From here an arrow means equality up to these two kinds of rapidly vanishing terms, with all powers of \(1/R\) kept. Then

\[ K\to\frac{1}{2}\Big(U-\frac1R\Big). \]

The distribution \(gu\) has become a charge \(+\tfrac12\) on A and \(-\tfrac12\) on B. Each half repels itself with \(U/4\), and the two attract with \(2\times\tfrac14\times\tfrac1R\). The self-repulsions are one-centre quantities and survive separation.

\(U\) is a property of the atom. Two concentric shells of radii \(r_1,r_2\) repel as \(1/\max(r_1,r_2)\). With the radial density \(q(r)=4\pi r^2a^2\) and the enclosed charge \(Q(r)=\int_0^r q\), the regions \(r_1>r_2\) and \(r_2>r_1\) contribute equally, so \(U=2\int_0^\infty q\,Q\,r^{-1}dr\). For a Slater 1s with exponent \(\zeta\), \(q=4\zeta^3r^2e^{-2\zeta r}\) and \(Q=1-e^{-2\zeta r}(1+2\zeta r+2\zeta^2r^2)\). Using \(\int_0^\infty r^ne^{-kr}dr=n!/k^{n+1}\),

\[ U=2\Big[\zeta-4\zeta^3\Big(\frac{1}{16\zeta^2}+\frac{1}{16\zeta^2}+\frac{3}{64\zeta^2}\Big)\Big]=2\Big[\zeta-\frac{11\zeta}{16}\Big]=\frac{5\zeta}{8}. \]

For \(\zeta=1.24\ \text{bohr}^{-1}\), the exponent that the STO-3G hydrogen function imitates, this is 0.775 hartree. The STO-3G function itself gives \(U=0.774606\) hartree, both from the integral code and from the radial quadrature.

**Q.** And the gap? I would expect bonding and antibonding levels to merge as fast as the overlap dies.

**A.** The one-electron part does, up to a power of \(R\): in STO-3G its ratio to \(S\) grows from 2.1 at 10 bohr to 24 at 30 bohr. The Fock operator of the closed shell is \(f=h+2\hat J_g-\hat K_g\), with \(\langle p|\hat J_g|p\rangle=(pp|gg)\) and \(\langle p|\hat K_g|p\rangle=(pg|pg)\). With \(J_{pq}=(pp|qq)\),

\[ \varepsilon_g=h_{gg}+2J_{gg}-J_{gg}=h_{gg}+J_{gg},\qquad \varepsilon_u=h_{uu}+2J_{gu}-K . \]

Put \(n=a^2+b^2\) and \(m=2ab\). Then \((n|n)=2U+2V\), \((n|m)=4Y\) and \((m|m)=4X\). Using \((n\pm m|n\pm m)=(n|n)\pm2(n|m)+(m|m)\) and \((n+m|n-m)=(n|n)-(m|m)\),

\[ J_{gg}=\frac{U+V+2X+4Y}{2(1+S)^2},\qquad J_{uu}=\frac{U+V+2X-4Y}{2(1-S)^2}, \]
\[ J_{gu}=\frac{U+V-2X}{2(1-S^2)} . \]

Because \(h_{aa}=h_{bb}\), one has \(h_{gg}=(h_{aa}+h_{ab})/(1+S)\) and \(h_{uu}=(h_{aa}-h_{ab})/(1-S)\). Over the common denominator the numerator of the difference is \((h_{aa}-h_{ab})(1+S)-(h_{aa}+h_{ab})(1-S)=2Sh_{aa}-2h_{ab}\), so

\[ h_{uu}-h_{gg}=\frac{2(Sh_{aa}-h_{ab})}{1-S^2}\to0 . \]

All three \(J\) tend to \((U+V)/2\), and the two-electron part of the gap is

\[ 2J_{gu}-K-J_{gg}\to(U+V)-\frac{U-V}{2}-\frac{U+V}{2}=V . \]

The terms in \(U\) add to \(1-\tfrac12-\tfrac12=0\), those in \(V\) to \(1+\tfrac12-\tfrac12=1\). Hence \(\varepsilon_u-\varepsilon_g\to1/R\).

**Q.** That looks like an accident of cancellation. What physical term holds the levels apart?

**A.** Nonlocal exchange between the centres. In the atomic basis

\[ F_{\mu\nu}=h_{\mu\nu}+\sum_{\lambda\sigma}P_{\lambda\sigma}\Big[(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma)\Big],\qquad P_{\lambda\sigma}=2c_\lambda c_\sigma . \]

With \(c_a=c_b\to1/\sqrt2\), every element of \(P\) tends to 1, including \(P_{ab}\): the restricted determinant keeps a full bond order at any distance. In \(F_{ab}\), the terms \(h_{ab}\) and \((ab|\lambda\sigma)\) contain \(ab\) and die. In the exchange sum, \((a\lambda|b\sigma)\) survives only for \(\lambda=a,\ \sigma=b\), where it is \(V\). So \(F_{ab}\to-V/2\). In \(F_{aa}\) the Coulomb sum gives \(U+V\) and the exchange sum gives \(-U/2\). Let \(E_H\) be the energy of the isolated atom in this basis; the shell theorem for the attraction to nucleus B gives \(h_{aa}\to E_H-1/R\). Then \(F_{aa}\to E_H-\tfrac1R+\tfrac U2+V\to E_H+U/2\). With \(S\to0\) the eigenvalues are \(F_{aa}\pm F_{ab}\):

\[ \varepsilon_g\to E_H+\frac U2-\frac1{2R},\qquad \varepsilon_u\to E_H+\frac U2+\frac1{2R}. \]

Exchange acts as a hopping term of size \(V/2\), half the electron–electron repulsion between the centres, so it splits the two levels by \(V\). The attraction to the far nucleus shifts both levels alike and drops out of the gap.

This can be checked by changing the repulsion to \(\operatorname{erfc}(\omega r_{12})/r_{12}\) and leaving the nuclear attraction alone. The algebra above never used the form of the kernel until \(V\) was set to \(1/R\), so the gap should equal the screened \(V\). With \(\omega=0.1\ \text{bohr}^{-1}\) and \(R=20\) bohr, the screened integrals are \(U=0.663200\) and \(V=2.618\times10^{-4}\) hartree, and the self-consistent gap is \(2.618\times10^{-4}\) hartree, about 190 times smaller than \(1/R=0.05\). The second-order energy becomes \(-(U-V)^2/(8V)=-(0.662938)^2/(2.0945\times10^{-3})=-209.8\) hartree. The linear law is thus tied to the Coulomb tail of the repulsion.

**Q.** What is the law when numerator and denominator are put together?

**A.** With \(K\to(U-1/R)/2\) and \(D\to2/R\),

\[ E_2\to-\frac{\tfrac14(U-1/R)^2}{2/R}=-\frac R8\Big(U^2-\frac{2U}{R}+\frac1{R^2}\Big)=-\frac{U^2R}{8}+\frac U4-\frac1{8R}, \]
\[ t\to-\frac{(U-1/R)/2}{2/R}=-\frac{UR-1}{4}. \]

The constant \(U/4\) arises because \(K\) reaches \(U/2\) only as \(-1/(2R)\), and this correction is multiplied by \(R\). The reference energy, with the nuclear repulsion \(1/R\), is

\[ E_{\rm RHF}=2h_{gg}+J_{gg}+\frac1R\to2E_H-\frac2R+\frac U2+\frac1{2R}+\frac1R=2E_H+\frac U2-\frac1{2R}, \]

and adding \(E_2\),

\[ E_{\rm MP2}\to2E_H+\frac{3U}{4}-\frac{U^2R}{8}-\frac{5}{8R}. \]

For STO-3G the slope is \(-U^2/8=-0.075002\) hartree/bohr, or \(-3.857\) eV/Å, in the restricted MP2 model in this basis; correlation-consistent bases give about half of it (see the last answer).

**Q.** Show me that with numbers.

**A.** Take H₂ in STO-3G, where \(E_H=-0.466582\) hartree, at \(R=20\) bohr. There \(S\approx4\times10^{-16}\) and the arrows are equalities to all printed digits. In hartree:

- \(K=(0.774606-0.050000)/2=0.362303\).
- \(E_H+U/2=-0.466582+0.387303=-0.079279\) and the exchange part of \(F_{ab}\) is \(-0.025000\), so \(\varepsilon_g=-0.104279\), \(\varepsilon_u=-0.054279\), and \(D=2\times0.050000=0.100000\).
- \(E_2=-0.362303^2/0.1=-0.131263/0.1=-1.3126\), that is \(-35.72\) eV. The three-term law gives \(-1.5000+0.19365-0.00625=-1.3126\).
- \(t=-(0.774606\times20-1)/4=-3.623\).
- \(E_{\rm RHF}=-0.933164+0.387303-0.025000=-0.570861\) and \(E_{\rm MP2}=-1.883495\).

From 30 to 40 bohr the computed \(E_2\) goes from \(-2.060569\) to \(-2.809545\), a mean slope of \(-0.074898\) hartree/bohr. The law predicts \(-0.075002+\tfrac18(\tfrac1{30}-\tfrac1{40})/10=-0.074898\). A fit \(\alpha R+\beta+\gamma/R\) through the computed second-order energies \(E_2\) at 20, 30 and 40 bohr returns \(\alpha=-0.075002\) hartree/bohr, \(\beta=0.193651\) hartree and \(\gamma=-0.125000\) hartree·bohr; the numerical check tests these against \(-U^2/8\), \(U/4\) and \(-1/8\), with \(U\) taken from the quadrature.

**Q.** At what distances may I trust the law?

**A.** Where the overlap terms are small against \(1/R\). Treat \(S\), \(Y\) and \(h_{ab}\) as first order, and \(X\), which holds two products \(ab\), as second order. To first order \(K\) and \(J_{gu}\) are unchanged, while \((1\pm S)^{-2}\approx1\mp2S\) gives \(J_{gg}\approx\tfrac12(U+V)-S(U+V)+2Y\) and \(J_{uu}\approx\tfrac12(U+V)+S(U+V)-2Y\). Therefore

\[ \varepsilon_u-\varepsilon_g\approx V+\delta,\qquad \delta=2(Sh_{aa}-h_{ab})+S(U+V)-2Y . \]

At \(R=10\) bohr, \(S=4.3196\times10^{-5}\), \(h_{aa}=-0.566582\), \(h_{ab}=-6.922\times10^{-5}\), \(Y=8.682\times10^{-6}\) and \(V=0.100000\). The three terms are \(8.95\times10^{-5}\), \(3.78\times10^{-5}\) and \(-1.74\times10^{-5}\), so \(\delta=1.10\times10^{-4}\) hartree, which matches the computed gap 0.100110. The gap is larger than \(1/R\) by 0.11 %, so \(|E_2|\) is smaller than the law by 0.11 % of the law's value: \(-0.568242\) against \(-0.568866\) hartree.

At \(R=1.4\) bohr the law fails. There \(S=0.65932\) and \(V=0.569676\), so \(K=0.204930/(2\times0.5653)=0.18126\), the gap is 1.248471, and \(E_2=-0.032854/2.496942=-0.013158\) hartree. The asymptotic formula gives \(-0.000637\), about 20 times too small in magnitude.

**Q.** The true energy must stay finite. Where exactly does second order go wrong?

**A.** The determinants \(|g\bar g|\) and \(|u\bar u|\) are even under inversion, \(|g\bar u|\) and \(|u\bar g|\) are odd, and \(H\) does not couple the two sets. In this basis the exact lowest even state therefore comes from a \(2\times2\) matrix in \(|g\bar g|\) and \(|u\bar u|\). For STO-3G it lies below the odd triplet at distances sampled from 2 to 30 bohr. Parity alone does not guarantee this order: for a Slater 1s with \(\zeta=1\) the triplet drops below it between 40 and 50 bohr, by a rapidly vanishing amount that leaves the limit below unchanged. The diagonal elements are \(2h_{gg}+J_{gg}\) and \(2h_{uu}+J_{uu}\); call their difference \(2\Delta\). Measured from the first, the matrix has diagonal \(0,\,2\Delta\) and off-diagonal \(K\). The secular equation \(E^2-2\Delta E-K^2=0\) has the lower root

\[ E_{\rm corr}=\Delta-\sqrt{\Delta^2+K^2}, \]

and the first row, \(Kc_{uu}=E_{\rm corr}c_{gg}\), gives \(c_{uu}/c_{gg}=E_{\rm corr}/K\). From the first-order forms above,

\[ 2\Delta=2(h_{uu}-h_{gg})+J_{uu}-J_{gg}\approx4(Sh_{aa}-h_{ab})+2S(U+V)-4Y=2\delta\to0 . \]

At 10 bohr the computed \(2\Delta\) is \(2.198\times10^{-4}\) hartree, twice the \(\delta\) just found. So \(E_{\rm corr}\to-K\), \(c_{uu}/c_{gg}\to-1\), and

\[ E_{\rm FCI}\to2E_H+\frac U2-\frac1{2R}-\Big(\frac U2-\frac1{2R}\Big)=2E_H . \]

The spatial function is \([g(1)g(2)-u(1)u(2)]/\sqrt2=[a(1)b(2)+b(1)a(2)]/\sqrt2\): the terms \(a(1)a(2)\) and \(b(1)b(2)\), which place both electrons on one atom, cancel. The correlation energy is exactly the spurious ionic energy of the reference, removed.

The exact coefficient ratio saturates at \(-1\) because diagonalization mixes two degenerate determinants equally. Second order estimates the same ratio as \(t=-K/D\), which is meaningful only for \(K\ll D\), whereas \(K/D\) grows as \(UR/4\). Since \(E_2=tK\) and \(E_{\rm corr}\to-K\), the ratio \(E_2/E_{\rm corr}\) tends to \(|t|\). At 20 bohr the exact correlation energy is \(-0.362303\) hartree (\(-9.86\) eV) and MP2 overshoots it by the factor 3.62. At 1.4 bohr, \(t=-0.0726\) against the exact \(-0.1134\), and MP2 gives 64 % of the \(-0.020562\) hartree that is exact in this basis (76 % of \(-0.0347\) hartree in cc-pVDZ, about 80 % of \(-0.0394\) hartree in cc-pVTZ, 82 % of \(-0.0403\) hartree in cc-pVQZ).

**Q.** You now have two gaps, \(D\) and \(2\Delta\). Which one is real?

**A.** \(2\Delta\) is the energy difference of the two determinants under the full Hamiltonian; \(D\) is the difference under \(H_0\). Their difference is

\[ W=2\Delta-D=(J_{uu}-J_{gg})-2(2J_{gu}-K-J_{gg})=J_{gg}+J_{uu}-4J_{gu}+2K, \]

and it tends to \((U+V)-2(U+V)+(U-V)=-2V\). So \(D\to2\Delta+2V\). The determinants become degenerate as the overlap terms die (in STO-3G \(2\Delta/S\) grows from 5.1 at 10 bohr to 50 at 30 bohr, roughly as \(R^2\)), and the Fock denominator is held open by an extra \(2/R\). Near-degeneracy is the cause of the failure; the linear rate belongs to the Møller–Plesset choice of \(H_0\). With the Epstein–Nesbet denominator in the same orbitals the second-order energy is \(-K^2/(2\Delta)\), which grows as the inverse of the overlap terms: at 10 bohr \(-0.337303^2/(2.198\times10^{-4})\approx-518\) hartree.

**Q.** Then MP2 lies above the exact curve at short distance and below it at long distance. Where do they cross?

**A.** Both share \(E_{\rm RHF}\), so set \(E=-K^2/D\) in the secular equation: \(K^4/D^2+2\Delta K^2/D-K^2=0\). Multiplying by \(D^2/K^2\) gives \(K^2=D(D-2\Delta)=-DW\). With overlap neglected, \(D=-W=2V\), so \(K=2V\), that is \((U-V)/2=2V\), or \(R=5/U=6.45\) bohr. The computed crossing is at 6.60 bohr, 2 % beyond the estimate (a STO-3G value; it moves to 9.1 bohr in cc-pVDZ, 9.4 bohr in cc-pVTZ, 9.5 bohr in cc-pVQZ and 9.8 bohr in aug-cc-pVDZ and aug-cc-pVTZ). To first order in overlap the condition reads \(K^2=2V(2V+2\Delta)\). For \(\Delta>0\), the sign found at 1.4 and 10 bohr, this needs a larger ratio \(K/V\) and hence a larger \(R\), which is the direction seen. The agreement at the crossing is a cancellation of errors, since there \(|t|=K/D=\sqrt{-W/D}\) is not small.

**Q.** Would MP3 or MP4 repair it?

**A.** Not in this regime. Take \(H(\lambda)=H_0+\lambda(H-H_0)\) in the same two determinants. The off-diagonal element is \(\lambda K\). The diagonal difference is \(D\) at \(\lambda=0\), \(2\Delta\) at \(\lambda=1\), and linear between, so it is \(x=D+\lambda W\). Measured from the first diagonal element,

\[ E(\lambda)=\tfrac12\Big[x-\sqrt{x^2+4\lambda^2K^2}\Big]=-\frac{\lambda^2K^2}{x}+\frac{\lambda^4K^4}{x^3}-\dots \]

by \(\sqrt{1+y}=1+y/2-y^2/8+\dots\) with \(y=4\lambda^2K^2/x^2\). Inserting \(1/x=1/D-\lambda W/D^2+\lambda^2W^2/D^3-\dots\) and collecting powers of \(\lambda\),

\[ E_2=-\frac{K^2}{D},\qquad E_3=\frac{K^2W}{D^2},\qquad E_4=\frac{K^4-K^2W^2}{D^3}. \]

Since \(W\to-D\), \(E_3\to E_2\): at 20 bohr both are \(-1.312634\) hartree, and in this two-determinant space MP3 doubles the slope. In larger bases the doubling is only approximate: from 30 to 40 bohr the mean slope of \(E_3\) is \(-0.034\) hartree/bohr against \(-0.037\) for \(E_2\) in cc-pVDZ, and \(-0.031\) against \(-0.035\) in cc-pVTZ. The leading part of \(E_4\) is \((U/2)^4(R/2)^3=U^4R^3/128\), positive and cubic.

The series converges inside the nearest singularity of \(E(\lambda)\), where the square root vanishes: \(D+\lambda W=\pm2i\lambda K\), so \(\lambda^*=-D/(W\mp2iK)\) and the radius is

\[ \rho=\frac{D}{\sqrt{W^2+4K^2}}\to\frac{2V}{\sqrt{4V^2+(U-V)^2}}, \]

which is \(2/(UR)\) at leading order in \(1/R\). Wherever \(W=-D\) holds, \(\rho<1\) and the physical point \(\lambda=1\) lies outside. At 20 bohr, \(\rho=0.1/\sqrt{0.01+0.52505}=0.1367\), against the leading-order 0.1291. At 1.4 bohr \(\rho=2.53\), and \(\rho=1\) is reached at 3.88 bohr, well before MP2 crosses the exact curve. The program runs the perturbation recursion to order 400 on either side. At 3.38 bohr (\(\rho=1.20\)) the sum meets the exact energy within the asserted \(10^{-8}\) hartree; at 4.38 bohr (\(\rho=0.84\)) the largest term among orders 381 to 400 is about \(2\times10^{25}\) hartree. These distances belong to STO-3G: in cc-pVDZ the terms of orders 281 to 300 at 4.38 bohr are still below \(10^{-14}\) hartree.

**Q.** Which assumptions carry the result, and what changes if I drop them?

**A.** Three. The first is the Coulomb tail, whose role the screened case showed. The second is the minimal basis with equal centres, which fixed \(g\), \(u\) and \(U\) independently of \(R\); in a larger basis the atomic parts of the orbitals relax, which lowers \(U\). The \(|u\bar u|\) term still carries the slope, the other excitations change it by less than \(10^{-4}\) hartree/bohr, and \(-U^2/8\) holds with the relaxed value \(U=2K+1/R\) (0.545 hartree in cc-pVDZ, 0.514 in aug-cc-pVDZ, 0.528 in cc-pVTZ) in place of the STO-3G one. The fall stays linear and the gap times \(R\) is still 1.000 at 40 bohr, but the mean slope of \(E_2\) from 30 to 40 bohr is \(-0.037\) hartree/bohr in cc-pVDZ, \(-0.035\) in cc-pVTZ, \(-0.034\) in cc-pVQZ and \(-0.033\) in both aug-cc-pVDZ and aug-cc-pVTZ, against \(-0.075\) here. The third is the restricted reference of definite parity, \(|g\bar g|\), which has \(P_{ab}\to1\). The ionic \(|a\bar a|\) is restricted too and becomes stationary as the overlap vanishes, with \(P_{ab}=0\), but it lies higher (\(-0.2086\) against \(-0.5709\) hartree at 20 bohr). Take instead the unrestricted determinant \(|a\bar b|\) at vanishing overlap. The spin-up electron in \(a\) feels the spin-down electron in \(b\), so its orbital energy is \(h_{aa}+V\to E_H\). The empty spin-up orbital \(b\) feels \(U\) from the spin-down electron and \(V-X\) from the spin-up one, so its energy is \(h_{bb}+U+V-X\to E_H+U\). The gap is \(U\), the coupling to the double excitation \(|b\bar a|\) is \((ab|ba)=X\to0\), and the second-order term vanishes. This case is derived here and not run in the program. Its price is that \(|a\bar b|\) is an equal mixture of singlet and triplet. The two-determinant function above reaches \(2E_H\) and remains a singlet.

## Numbers as computed

```
H2 STO-3G; Eh = hartree
U (pyscf) = 0.774606 Eh; U (quadrature) = 0.774606 Eh; U/2 = 0.387303 Eh
Slater zeta = 1.24 1/bohr: U (quadrature) = 0.775000 Eh
EH = -0.466582 Eh; 2EH = -0.933164 Eh
--- R = 1.4 bohr = 0.7408 angstrom; 1/R = 0.714286 Eh; S = 6.5932e-01
V = 0.569676 Eh; K = 0.181258 Eh; X = 2.970e-01 Eh; Y = 4.441e-01 Eh
h_aa = -1.120409 Eh; h_ab = -9.584e-01 Eh
Coulomb part F_ab = 8.933e-01 Eh; exchange part F_ab = -0.528807 Eh
eps_g = -0.578203 Eh; eps_u = 0.670268 Eh; gap = 1.248471 Eh
E2 = -0.013158 Eh; asymptotic law = -0.000637 Eh; t = -0.07259
Ecorr FCI = -0.020562 Eh; c_uu/c_gg = -0.11344; 2Delta = 1.577e+00 Eh
W = -0.919651 Eh; E3 = -0.004846 Eh; rho = 2.5259; 2/(UR) = 1.8443
E_RHF = -1.116714 Eh; E_MP2 = -1.129872 Eh; E_FCI = -1.137276 Eh
--- R = 10.0 bohr = 5.2918 angstrom; 1/R = 0.100000 Eh; S = 4.3196e-05
V = 0.100000 Eh; K = 0.337303 Eh; X = 8.584e-10 Eh; Y = 8.682e-06 Eh
h_aa = -0.566582 Eh; h_ab = -6.922e-05 Eh
Coulomb part F_ab = 1.736e-05 Eh; exchange part F_ab = -0.050007 Eh
eps_g = -0.129344 Eh; eps_u = -0.029234 Eh; gap = 0.100110 Eh
E2 = -0.568242 Eh; asymptotic law = -0.568866 Eh; t = -1.68466
Ecorr FCI = -0.337193 Eh; c_uu/c_gg = -0.99967; 2Delta = 2.198e-04 Eh
W = -0.200000 Eh; E3 = -0.567618 Eh; rho = 0.2846; 2/(UR) = 0.2582
E_RHF = -0.595971 Eh; E_MP2 = -1.164213 Eh; E_FCI = -0.933164 Eh
--- R = 20.0 bohr = 10.5835 angstrom; 1/R = 0.050000 Eh; S = 4.2600e-16
V = 0.050000 Eh; K = 0.362303 Eh; X = 0.000e+00 Eh; Y = 4.260e-17 Eh
h_aa = -0.516582 Eh; h_ab = -2.407e-15 Eh
Coulomb part F_ab = 8.520e-17 Eh; exchange part F_ab = -0.025000 Eh
eps_g = -0.104279 Eh; eps_u = -0.054279 Eh; gap = 0.050000 Eh
E2 = -1.312634 Eh; asymptotic law = -1.312634 Eh; t = -3.62303
Ecorr FCI = -0.362303 Eh; c_uu/c_gg = -1.00000; 2Delta = 9.659e-15 Eh
W = -0.100000 Eh; E3 = -1.312634 Eh; rho = 0.1367; 2/(UR) = 0.1291
E_RHF = -0.570861 Eh; E_MP2 = -1.883495 Eh; E_FCI = -0.933164 Eh
E2(30 bohr) = -2.060569 Eh; E2(40 bohr) = -2.809545 Eh
fit a = -0.075002 Eh/bohr; b = 0.193651 Eh; c = -0.125000 Eh bohr
-U^2/8 = -0.075002 Eh/bohr = -3.8567 eV/angstrom; U/4 = 0.193651 Eh
R = 20 bohr: E2 = -35.719 eV; Ecorr FCI = -9.859 eV
screened omega = 0.1 1/bohr, R = 20 bohr: U = 0.663200 Eh; V = 2.61811e-04 Eh
screened gap = 2.61811e-04 Eh; screened E2 = -209.830 Eh
MP2 crosses FCI at R = 6.5976 bohr; estimate 5/U = 6.4549 bohr
rho = 1 at R = 3.8798 bohr
R = 3.3798 bohr: rho = 1.1989; error of MP400 sum = 1.1e-16 Eh
R = 4.3798 bohr: rho = 0.8410; largest term, orders 381-400 = 2.3e+25 Eh
```
